## Charging protocol of minimum dissipation

A cell is to take up a charge $Q$ in a fixed time $t_f$. Its resistance $R$ varies with the charge already passed, as in a lead-acid cell whose resistance is high when it is sulfated. The task is to find the current $I(t)$ that loses the least energy in the resistance.

### Premises and conventions

Charging current is counted positive. The charge passed since the start is $q(t)$, so $q=0$ denotes the state in which charging begins. The derivation uses four premises.

1. All of the current goes into the charging reaction:
$$\frac{dq}{dt}=I(t),\qquad q(0)=0,\qquad q(t_f)=Q>0 .$$
2. The terminal voltage is
$$V=U(q)+R(q)\,I ,$$
where the open-circuit voltage $U$ and the resistance $R$ depend on $q$ alone. Temperature and rest time do not enter as separate variables.
3. $R(q)$ is continuous and positive at every $q$ that the process visits.
4. $I(t)$ is piecewise continuous with finitely many jumps. It has no upper limit and may change sign.

The energy delivered by the charger is
$$\int_0^{t_f}VI\,dt=\int_0^{t_f}U(q)\,\frac{dq}{dt}\,dt+\int_0^{t_f}R(q)I^2\,dt=\int_0^{Q}U(q)\,dq+W ,$$
with the loss
$$W=\int_0^{t_f}R(q)\,I^2\,dt .\tag{1}$$
The integral over $U$ depends on the end points alone. Every protocol that passes $Q$ therefore shares it, and minimizing the loss $W$ is the same as minimizing the energy drawn from the charger.

### A coordinate that absorbs the resistance

In (1) the resistance multiplies the squared rate $I^2=(dq/dt)^2$. A change of coordinate removes this factor. Define
$$s(q)=\int_0^q\sqrt{R(q')}\,dq',\qquad S=s(Q)=\int_0^Q\sqrt{R(q)}\,dq .\tag{2}$$
Since $ds/dq=\sqrt{R}>0$, the function $s(q)$ is strictly increasing and has an inverse. The chain rule gives, along any protocol,
$$\frac{ds}{dt}=\sqrt{R(q)}\,\frac{dq}{dt}=\sqrt{R(q)}\,I ,$$
and squaring this turns (1) into
$$W=\int_0^{t_f}\left(\frac{ds}{dt}\right)^2dt .\tag{3}$$
The end values are fixed: $s=0$ at $t=0$ and $s=S$ at $t=t_f$. The problem is now that of covering a given distance $S$ in a given time with the least integral of the squared speed.

### The lower bound

The mean speed is $S/t_f$ for every protocol. Consider the squared deviation from it, integrated over time:
$$\int_0^{t_f}\left(\frac{ds}{dt}-\frac{S}{t_f}\right)^2dt
=\int_0^{t_f}\left(\frac{ds}{dt}\right)^2dt-\frac{2S}{t_f}\int_0^{t_f}\frac{ds}{dt}\,dt+\frac{S^2}{t_f^2}\,t_f .$$
The first term on the right is $W$ by (3). The integral in the second term is $s(Q)-s(0)=S$, so the second and third terms add up to $-2S^2/t_f+S^2/t_f=-S^2/t_f$. Hence
$$W=\frac{S^2}{t_f}+\int_0^{t_f}\left(\sqrt{R}\,I-\frac{S}{t_f}\right)^2dt .\tag{4}$$
The last integral cannot be negative, and therefore
$$\boxed{\,W\ \ge\ W_{\min}=\frac{1}{t_f}\left[\int_0^Q\sqrt{R(q)}\,dq\right]^2\,}\tag{5}$$

Equation (4) also gives the price of departing from the optimum: the excess loss is the time integral of the squared deviation of $\sqrt R\,I$ from its mean.

### The protocol that reaches the bound

Equality in (5) requires the integral in (4) to vanish. Its integrand is non-negative and piecewise continuous, so it must be zero at every instant at which the current is continuous. This gives
$$I^*=\frac{S}{t_f\sqrt{R(q)}} .\tag{6}$$
The current is proportional to $R^{-1/2}$, and the dissipated power is constant:
$$P^*=R\,(I^*)^2=\frac{S^2}{t_f^2}=\frac{W_{\min}}{t_f} .\tag{7}$$

It remains to show that this protocol exists and meets the end conditions. Under (6), $ds/dt=S/t_f$, and with $s=0$ at the start
$$s\big(q^*(t)\big)=S\,\frac{t}{t_f} .\tag{8}$$
Because $s(q)$ has an inverse, (8) determines one value $q^*(t)$ for each $t$. At $t=t_f$ it gives $s=S$, that is $q^*=Q$, as required. The optimal charge history is thus unique, and its current is positive throughout, although reversals were allowed.

Equation (8) also serves as a timetable. The fraction of the total time used to reach the charge $q$ is $s(q)/S$.

### Constant resistance, time and loss

If $R$ does not depend on $q$, then $S=\sqrt R\,Q$, and (5) and (6) become
$$W_{\min}=\frac{RQ^2}{t_f},\qquad I^*=\frac{Q}{t_f} .$$
Constant current is then the optimum.

For any $R(q)$, $S$ does not contain $t_f$, so doubling the time halves the minimum loss. Read the other way, (5) states the shortest time compatible with a permitted loss $W_{\rm p}$:
$$t_f\ \ge\ \frac{S^2}{W_{\rm p}} .$$

### Comparison with constant current and constant overvoltage

Consider the protocols $I=C\,R(q)^{-a}$ with a real exponent $a$ and a constant $C>0$. Since the current is positive, $dt=dq/I$, and the prescribed time fixes $C$:
$$t_f=\int_0^Q\frac{dq}{I}=\frac1C\int_0^QR^{a}\,dq
\quad\Rightarrow\quad C=\frac{1}{t_f}\int_0^QR^{a}\,dq .$$
The loss is $W=\int RI^2\,dt=\int_0^Q RI\,dq$, so
$$W(a)=\frac{1}{t_f}\int_0^QR^{a}\,dq\int_0^QR^{1-a}\,dq .\tag{9}$$
This expression is unchanged when $a$ is replaced by $1-a$. At $a=\tfrac12$ it equals the bound (5).

The case $a=0$ is constant current. The case $a=1$ is constant overvoltage, since $RI=C$ there. By the symmetry of (9) the two have equal loss:
$$W_{\rm c}=W(0)=W(1)=\frac{Q}{t_f}\int_0^QR\,dq .\tag{10}$$
Let $\langle f\rangle=Q^{-1}\int_0^Qf\,dq$ denote an average over charge. Then $W_{\rm c}=Q^2\langle R\rangle/t_f$ and $W_{\min}=Q^2\langle\sqrt R\rangle^2/t_f$, and the difference is
$$W_{\rm c}-W_{\min}=\frac{Q^2}{t_f}\left(\langle R\rangle-\langle\sqrt R\rangle^2\right)=\frac{Q^2}{t_f}\left\langle\left(\sqrt R-\langle\sqrt R\rangle\right)^2\right\rangle .$$
What the optimal protocol saves is thus set by the variance of $\sqrt R$ over the charge.

### Charging in stages of constant current

Suppose that the charger can hold one constant positive current $I_k$ in each of $n$ stages. Stage $k$ passes a prescribed charge $Q_k$, with $\sum_kQ_k=Q$. Let $A_k$ be the integral of $R\,dq$ over that stage. The loss and the time are
$$W=\sum_kA_kI_k,\qquad t_f=\sum_k\frac{Q_k}{I_k} .$$
The Cauchy–Schwarz inequality for sums gives
$$\left(\sum_k\sqrt{A_kQ_k}\right)^2=\left(\sum_k\sqrt{A_kI_k}\,\sqrt{\frac{Q_k}{I_k}}\right)^2\le W\,t_f ,$$
so that
$$W\ge W_n=\frac{1}{t_f}\left(\sum_k\sqrt{A_kQ_k}\right)^2 .\tag{11}$$
Equality holds when $A_kI_k$ is proportional to $Q_k/I_k$, that is, when $I_k$ is proportional to $(A_k/Q_k)^{-1/2}$. The inverse-square-root rule survives, with the resistance replaced by its average over the stage. For $n=1$, (11) reduces to (10).

### A resistance that falls exponentially with charge

To represent a cell that starts sulfated, take the model
$$R(q)=R_i\,e^{-\kappa q/Q},\qquad \kappa=\ln\frac{R_i}{R_f},\qquad \gamma=\sqrt{\frac{R_f}{R_i}}=e^{-\kappa/2},\tag{12}$$
where $R_i$ is the initial and $R_f<R_i$ the final resistance. This form is an assumption of the model.

**Minimum loss.** The integral (2) is
$$s(q)=\sqrt{R_i}\int_0^qe^{-\kappa q'/(2Q)}\,dq'=\frac{2Q\sqrt{R_i}}{\kappa}\left(1-e^{-\kappa q/(2Q)}\right),\qquad S=\frac{2Q\sqrt{R_i}}{\kappa}(1-\gamma),$$
and (5) gives
$$W_{\min}=\frac{4R_iQ^2(1-\gamma)^2}{\kappa^2t_f} .\tag{13}$$

**Optimal current.** Inserting $s$ and $S$ into (8) and cancelling the common factor yields
$$e^{-\kappa q^*/(2Q)}=1-(1-\gamma)\frac{t}{t_f} .$$
The left side is $\sqrt{R/R_i}$, so the square root of the resistance falls linearly in time. With (6),
$$I^*(t)=\frac{I^*(0)}{1-(1-\gamma)\,t/t_f},\qquad I^*(0)=\frac{2Q(1-\gamma)}{\kappa\,t_f} .\tag{14}$$
The current rises from $I^*(0)$ to $I^*(0)/\gamma$.

**Constant current or constant overvoltage.** From (10), with $e^{-\kappa}=\gamma^2$,
$$W_{\rm c}=\frac{R_iQ^2}{\kappa\,t_f}\left(1-\gamma^2\right) .\tag{15}$$
Dividing (13) by (15) and using $1-\gamma^2=(1-\gamma)(1+\gamma)$,
$$\frac{W_{\min}}{W_{\rm c}}=\frac4\kappa\,\frac{1-\gamma}{1+\gamma}=\frac4\kappa\tanh\frac\kappa4 .\tag{16}$$
The ratio depends on $R_i/R_f$ alone. It tends to 1 as $\kappa\to0$, in agreement with the result for constant resistance.

**Two stages of equal charge.** With $Q_1=Q_2=Q/2$ and $e^{-\kappa/2}=\gamma$, the stage integrals are
$$A_1=\frac{QR_i}{\kappa}(1-\gamma),\qquad A_2=\frac{QR_i}{\kappa}(\gamma-\gamma^2)=\gamma A_1 .$$
Equation (11) becomes $W_2=QA_1(1+\sqrt\gamma)^2/(2t_f)$. Since (15) can be written $W_{\rm c}=QA_1(1+\gamma)/t_f$,
$$\frac{W_2}{W_{\rm c}}=\frac{(1+\sqrt\gamma)^2}{2(1+\gamma)} .\tag{17}$$
The equality condition gives $I_2/I_1=\sqrt{A_1/A_2}=1/\sqrt\gamma$. The time condition $Q/(2I_1)+Q/(2I_2)=t_f$ then fixes
$$I_1=\frac{Q}{2t_f}\left(1+\sqrt\gamma\right),\qquad I_2=\frac{I_1}{\sqrt\gamma},\qquad \frac{t_1}{t_f}=\frac{Q}{2I_1t_f}=\frac{1}{1+\sqrt\gamma} .\tag{18}$$
The continuous optimum reaches half charge at the same moment, because $s(Q/2)/S=(1-\sqrt\gamma)/(1-\gamma)=1/(1+\sqrt\gamma)$.

### Numerical illustration: a sulfated lead-acid cell

A model lead-acid cell is to receive $Q=$ 180000 C in $t_f=$ 36000 s. Its resistance follows (12), with an assumed value of 0.08 Ω in the sulfated initial state and an assumed value of 0.005 Ω at the end. The results below belong to this model.

The resistances give $\kappa=$ 2.77 and $\gamma=$ 0.250. The mean current $Q/t_f$ is 5.00 A. Equations (13)–(18) give the following comparison.

| Protocol | Current at start (A) | Current at end (A) | Loss (J) |
|---|---|---|---|
| Constant current | 5.00 | 5.00 | 2.43 × 10⁴ |
| Two stages | 3.75 | 7.50 | 2.19 × 10⁴ |
| Continuous optimum | 2.71 | 10.8 | 2.11 × 10⁴ |

The continuous optimum dissipates a constant power of 0.585 W. Its overvoltage $RI^*$ falls from 0.216 V to 0.0541 V while the current rises. Compared with constant current it lowers the loss by 13.4 percent, and the two-stage protocol lowers it by 10.0 percent. The two-stage charger switches to its higher current after 2.40 × 10⁴ s, when half of the charge has been passed.